# Linear heat capacity of a glass from uniformly distributed two-level systems: a numerical check

```python
"""
Result under test: independent two-level systems (TLS) with a constant density
n0 (number per volume per unit level splitting E >= 0) have the heat capacity
    C = (pi^2/6) n0 kB^2 T      per volume, for kB*T far below the top splitting.
Symbols: x = E/(kB T); w(x) = heat capacity of one TLS in units of kB;
Delta, Delta0 = asymmetry and tunnelling energy, E = sqrt(Delta^2 + Delta0^2);
tau_min = shortest relaxation time at given E; t = measuring time.
The tests use kB = hbar = 1; the example uses SI constants internally.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

PI2_6 = np.pi**2 / 6


def w(x):
    return x**2 / (4 * np.cosh(x / 2)**2)


def integral(f, a, b):
    return quad(f, a, b, epsabs=1e-13, epsrel=1e-11, limit=400)[0]


# --- One TLS: diagonalize, then differentiate the thermal mean energy
def mean_energy(delta, delta0, T):
    levels = np.linalg.eigvalsh(0.5 * np.array([[delta, delta0],
                                               [delta0, -delta]]))
    p = np.exp(-levels / T)
    return np.sum(levels * p) / np.sum(p)


for T in (0.3, 0.8, 2.0):
    h = 1e-4 * T
    c_num = (mean_energy(0.7, 1.1, T + h) - mean_energy(0.7, 1.1, T - h)) / (2*h)
    assert abs(c_num - w(np.hypot(0.7, 1.1) / T)) < 1e-6

x_peak = brentq(lambda x: x * np.tanh(x / 2) - 2, 1, 4)
x_scan = np.linspace(0.01, 12, 120001)
assert abs(x_scan[np.argmax(w(x_scan))] - x_peak) < 2e-4

# --- Uniform band of TLS: differentiate the summed energy of many levels
dE = 0.01
E_levels = (np.arange(8000) + 0.5) * dE
density_test = 2.5


def band_energy(T):
    boltz = np.exp(-E_levels / T)
    return density_test * dE * np.sum(E_levels * boltz / (1 + boltz))


for T in (0.7, 1.3):
    h = 1e-3
    C_sum = (band_energy(T + h) - band_energy(T - h)) / (2 * h)
    assert abs(C_sum / (PI2_6 * density_test * T) - 1) < 1e-8

# --- Steps of the integral: by parts, alternating series, Parseval value
I_direct = integral(w, 0, 80)
I_parts = 2 * integral(lambda x: x * np.exp(-x) / (1 + np.exp(-x)), 0, 80)
k = np.arange(1, 200001)
I_series = 2 * np.sum((-1.0)**(k + 1) / k**2)
assert abs(I_direct - I_parts) < 1e-9
assert abs(I_direct - I_series) < 1e-9
assert abs(I_direct - PI2_6) < 1e-9

# --- Entropy from its definition: two equal halves
S_log = integral(lambda x: np.log1p(np.exp(-x)), 0, 80)
S_occ = integral(lambda x: x * np.exp(-x) / (1 + np.exp(-x)), 0, 80)
assert abs(S_log - np.pi**2 / 12) < 1e-9
assert abs(S_occ - np.pi**2 / 12) < 1e-9

# --- Cutoff corrections: leading terms, next orders are 2e^-x and 0.15 x^2
x_m, x_0 = 8.0, 0.1
upper = integral(w, x_m, 80)
assert abs(upper / ((x_m**2 + 2*x_m + 2) * np.exp(-x_m)) - 1) < 1e-3
assert abs(integral(w, 0, x_0) / (x_0**3 / 12) - 1) < 2e-3

# --- Phonons: explicit sum over plane waves in a periodic box of side 2*pi,
#     one branch, speed 1; the absent q = 0 mode costs about 1e-4
T_box = 3.0
q = np.arange(-75, 76)
q2 = (q[:, None, None]**2 + q[None, :, None]**2 + q[None, None, :]**2).ravel()
counts = np.bincount(q2)
shells = np.nonzero(counts)[0][1:]
y = np.sqrt(shells) / T_box
C_box = np.sum(counts[shells] * y**2 / (4 * np.sinh(y / 2)**2))
C_debye = (2 * np.pi)**3 * (2 * np.pi**2 / 15) * T_box**3
assert abs(C_box / C_debye - 1) < 2e-4


# --- Tunnelling model: count TLS below E with Delta0/E' > r, density 1/Delta0
def count_below(E, r):
    slope = np.sqrt(1 / r**2 - 1)

    def width(d0):
        return min(np.sqrt(max(E**2 - d0**2, 0.0)), d0 * slope) / d0
    return integral(width, 0, r * E) + integral(width, r * E, E)


for r in (0.05, 0.3):
    n_count = (count_below(1.01, r) - count_below(0.99, r)) / 0.02
    assert abs(n_count / np.arccosh(1 / r) - 1) < 1e-5

# --- Example inputs (rough typical values for vitreous SiO2)
kB, hbar, eV = sc.k, sc.hbar, sc.e
n0_eng = 1e21                       # per eV per cm^3
n0 = n0_eng * 1e6 / eV              # per J per m^3
rho, v_l, v_t = 2200.0, 5800.0, 3800.0
E_max = 1e-3 * eV
T_ex = 0.1
t_meas, tau_a, E_a = 10.0, 2e-6, 0.02e-3 * eV
gamma = 0.7 * eV
molar_mass = (28.085 + 2 * 15.999) * 1e-3


# --- Slow TLS: full integral with the sharp criterion tau < t
def C_slow(T, t):
    def f(x):
        if x == 0:
            return 0.0
        tau_min = tau_a * (E_a / (x * kB * T))**3 * np.tanh(x / 2)
        return w(x) * np.arccosh(np.sqrt(t / tau_min)) if t > tau_min else 0.0
    return T * (integral(f, 0, 2) + integral(f, 2, 10) + integral(f, 10, 60))


shape = integral(lambda x: w(x) * (3*np.log(x) - np.log(np.tanh(x/2)))
                 if x > 0 else 0.0, 0, 60) / PI2_6
L_mean = np.log(4 * t_meas / tau_a) + 3 * np.log(kB * T_ex / E_a) + shape
h = 0.01
exponent = np.log(C_slow(T_ex*np.exp(h), t_meas)
                  / C_slow(T_ex*np.exp(-h), t_meas)) / (2 * h)
decade = C_slow(T_ex, 10 * t_meas) / C_slow(T_ex, t_meas) - 1
assert abs(C_slow(T_ex, t_meas) / (T_ex * PI2_6 * L_mean / 2) - 1) < 1e-4
assert abs(exponent - (1 + 3 / L_mean)) < 1e-4
assert abs(decade - np.log(10) / L_mean) < 1e-4

# --- Example results; 1 J/(m^3 K) = 1 uJ/(cm^3 K)
a_tls = PI2_6 * n0 * kB**2
b_ph = (2*np.pi**2/15) * kB**4 / hbar**3 * (1/v_l**3 + 2/v_t**3)
T_cross = np.sqrt(a_tls / b_ph)
active = n0 * kB * T_ex
units = rho / molar_mass * sc.N_A
S_ex = n0 * kB**2 * T_ex * (S_log + S_occ)


def missing(T):
    return integral(w, E_max / (kB * T), 80) / PI2_6


print(f"integral of w, quadrature: {I_direct:.8f}; pi^2/6: {PI2_6:.8f}")
print(f"each half of the entropy integral: {S_log:.6f}, {S_occ:.6f}")
print(f"peak of w at E/(kB T) = {x_peak:.4f}, height {w(x_peak):.4f} kB")
print(f"input n0 = {n0_eng:.1e} /(eV cm^3) = {n0:.3e} /(J m^3)")
print(f"input mass density = {rho/1000:.1f} g/cm^3")
print(f"input sound speeds = {v_l/1000:.1f} and {v_t/1000:.1f} km/s")
print(f"input top splitting = {E_max/eV*1e3:.1f} meV")
print(f"input temperature = {T_ex:.1f} K")
print(f"kB T = {kB*T_ex/eV*1e6:.3f} ueV")
print(f"splitting at peak of w = {x_peak*kB*T_ex/eV*1e6:.2f} ueV")
print(f"n0 kB T = {active*1e-6:.3e} /cm^3")
print(f"SiO2 units = {units*1e-6:.3e} /cm^3")
print(f"active TLS per million SiO2 units = {active/units*1e6:.3f}")
print(f"TLS coefficient C/T = {a_tls:.4f} uJ/(cm^3 K^2)")
print(f"TLS heat capacity at {T_ex} K = {a_tls*T_ex:.4f} uJ/(cm^3 K)")
print(f"TLS entropy at {T_ex} K = {S_ex:.4f} uJ/(cm^3 K)")
print(f"phonon coefficient C/T^3 = {b_ph:.4f} uJ/(cm^3 K^4)")
print(f"phonon heat capacity at {T_ex} K = {b_ph*T_ex**3:.5f} uJ/(cm^3 K)")
print(f"phonon/TLS ratio at {T_ex} K = {100*b_ph*T_ex**2/a_tls:.2f} %")
print(f"crossover temperature = {T_cross:.3f} K")
for T in (1.0, 2.0):
    print(f"loss from top cutoff at {T:.0f} K = {100*missing(T):.3f} %")
print(f"input measuring time = {t_meas:.0f} s")
print(f"input tau_a = {tau_a*1e6:.1f} us at E_a = {E_a/eV*1e3:.2f} meV")
print(f"mean logarithm L at {T_ex} K = {L_mean:.3f}")
print(f"P matching n0 = {2*n0_eng/L_mean:.3e} /(eV cm^3)")
print(f"local exponent of C in T = {exponent:.4f}")
print(f"rise of C per decade of time = {100*decade:.2f} %")
print(f"input strain coupling gamma = {gamma/eV:.1f} eV")
print(f"interaction energy/(kB T), order = {n0*gamma**2/(rho*v_t**2):.1e}")
print("every check passed")
```

Printed output:

```
integral of w, quadrature: 1.64493407; pi^2/6: 1.64493407
each half of the entropy integral: 0.822467, 0.822467
peak of w at E/(kB T) = 2.3994, height 0.4392 kB
input n0 = 1.0e+21 /(eV cm^3) = 6.242e+45 /(J m^3)
input mass density = 2.2 g/cm^3
input sound speeds = 5.8 and 3.8 km/s
input top splitting = 1.0 meV
input temperature = 0.1 K
kB T = 8.617 ueV
splitting at peak of w = 20.68 ueV
n0 kB T = 8.617e+15 /cm^3
SiO2 units = 2.205e+22 /cm^3
active TLS per million SiO2 units = 0.391
TLS coefficient C/T = 1.9571 uJ/(cm^3 K^2)
TLS heat capacity at 0.1 K = 0.1957 uJ/(cm^3 K)
TLS entropy at 0.1 K = 0.1957 uJ/(cm^3 K)
phonon coefficient C/T^3 = 1.6950 uJ/(cm^3 K^4)
phonon heat capacity at 0.1 K = 0.00169 uJ/(cm^3 K)
phonon/TLS ratio at 0.1 K = 0.87 %
crossover temperature = 1.075 K
loss from top cutoff at 1 K = 0.089 %
loss from top cutoff at 2 K = 8.659 %
input measuring time = 10 s
input tau_a = 2.0 us at E_a = 0.02 meV
mean logarithm L at 0.1 K = 17.623
P matching n0 = 1.135e+20 /(eV cm^3)
local exponent of C in T = 1.1702
rise of C per decade of time = 13.07 %
input strain coupling gamma = 0.7 eV
interaction energy/(kB T), order = 2.5e-03
every check passed
```
